**Radial coating between parallel plates: front law and its corrections**

The program tests $Pt=s k_BT\,[2R^2\ln(R/a)-R^2+a^2]/(2HD)$, where $P$ is rim pressure, $t$ time, $s$ uptake per unit area of each plate, $T$ temperature, $H$ gap, $D$ diffusivity, $a$ opening radius and $R$ coated radius. For fast uptake it solves the transient diffusion and uptake equations without assuming a sharp front and asserts agreement with the law within 2 % at $R/a=2$, 5 and 10; the largest difference found is 0.52 %. It also asserts the weighted-uptake identity at two sticking rates, the straight-trench series, and the cosine-law hop moment and flight time. A short-hop random walk gives a passage probability of 0.524 against 0.500 from the logarithmic law, inside the asserted margin of 0.035 for sampling noise and finite hop length. Collisionless flights are tested by reciprocity between two circles, and the effective diffusivity is asserted to rise with distance. For the example the constant-diffusivity exposure is 0.063 Torr s and the collisionless one 0.041 Torr s. With a sticking probability of 0.01, 95 % coverage at the target radius needs 1.32 times the sharp-front exposure at constant diffusivity.

## Check in Python

```python
"""Radial coating of the gap between two parallel plates from a central opening.

Result under test: with constant diffusivity D and a sharp reaction front,
  P*t = s*kB*T/(2*H*D) * (2 R^2 ln(R/a) - R^2 + a^2)
P precursor pressure at the rim, t time, s uptake per unit area of each plate,
H gap, a opening radius, R coated radius, T temperature.
Scaled variables: rho = r/a, tau = t*D*storage/a^2, storage = n0*H/(2 s),
rate = sticking*v*a^2/(2 H D), with v the mean molecular speed.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq

rng = np.random.default_rng(12345)


def bracket(R, a):
    return 2 * R**2 * np.log(R / a) - R**2 + a**2


# ---------- example parameters (rough, round values), SI units ----------
gap, a, R = 500e-9, 10e-6, 100e-6
T, pressure = 573.0, 0.1 * const.torr
uptake, molar_mass, sticking = 4e18, 0.072, 0.01
collision_diameter, film_density, cycles = 0.6e-9, 3000.0, 500
kT = const.k * T
mass = molar_mass / const.N_A
speed = np.sqrt(8 * kT / (np.pi * mass))
D = 2 * gap * speed / 3
n0 = pressure / kT
storage = n0 * gap / (2 * uptake)
rate = sticking * speed * a**2 / (2 * gap * D)


def exposure(radius):
    return uptake * kT / (2 * gap * D) * bracket(radius, a)


# ---------- full transient diffusion and uptake, no sharp front assumed ----------
def coat(rate, storage, horizon=150.0, steps=5000):
    rho = np.linspace(1.0, 18.0, 851)
    h = rho[1] - rho[0]
    p = rho[1:]
    up, down = (p + h / 2) / (p * h**2), (p - h / 2) / (p * h**2)
    band = np.zeros((3, p.size))
    band[0, 1:], band[2, :-1] = -up[:-1], -down[1:]
    c, theta = np.zeros(p.size), np.zeros(p.size)
    times = horizon * (np.arange(steps + 1) / steps) ** 2
    front, moment, cover = np.ones(steps + 1), np.zeros(steps + 1), np.zeros(steps + 1)
    weight = p * np.log(p)
    target = int(round((R / a - 1) / h)) - 1
    for k in range(1, steps + 1):
        dt = times[k] - times[k - 1]
        sink = rate * (1 - theta) / (1 + rate * c * dt)
        band[1] = up + down + sink + storage / dt
        rhs = storage * c / dt
        rhs[0] += down[0]
        c = solve_banded((1, 1), band, rhs, check_finite=False)
        theta = theta + sink * c * dt
        rim = 1 - np.exp(-rate * times[k])
        front[k] = np.sqrt(1 + 2 * h * (theta @ p + rim / 2))
        moment[k] = h * ((theta + storage * c) @ weight)
        cover[k] = theta[target]
    return times, front, moment, cover


times, front, moment, cover = coat(300.0, storage)
front_errors = []
for ratio in (2.0, 5.0, 10.0):
    tau_numeric = np.interp(ratio, front, times)
    front_errors.append(tau_numeric / (bracket(ratio, 1.0) / 4) - 1)
# remaining differences: finite front width and grid spacing
assert max(abs(e) for e in front_errors) < 0.02
half_sharp = np.interp(0.5, cover, times) / (bracket(R / a, 1.0) / 4)
assert abs(half_sharp - 1) < 0.02
times_s, front_s, moment_s, cover_s = coat(rate, storage)
moment_error = 0.0
for tt, mm in ((times, moment), (times_s, moment_s)):
    for k in (2500, 5000):
        moment_error = max(moment_error, abs(mm[k] / tt[k] - 1))
assert moment_error < 3e-3
assert cover_s[-1] > 0.95
tau_sharp = bracket(R / a, 1.0) / 4
factor_half = np.interp(0.50, cover_s, times_s) / tau_sharp
factor_full = np.interp(0.95, cover_s, times_s) / tau_sharp

# ---------- straight-trench limit by symbolic series ----------
e = sp.symbols("e", positive=True)
series = sp.series(2 * (1 + e)**2 * sp.log(1 + e) - (1 + e)**2 + 1, e, 0, 4).removeO()
assert sp.expand(series - 2 * e**2 - sp.Rational(2, 3) * e**3) == 0


# ---------- random flights between the plates (lengths in micrometres) ----------
def roam(x, y, length, angle, inner, outer, draw):
    """Follow molecules until they re-enter the opening or land beyond outer."""
    peak2, returned = np.zeros(x.size), np.zeros(x.size, dtype=bool)
    who, top = np.arange(x.size), x**2 + y**2
    while who.size:
        cx, cy = np.cos(angle), np.sin(angle)
        toward = -(x * cx + y * cy)
        nearest = np.minimum(np.maximum(toward, 0.0), length)
        r2 = x * x + y * y
        home = r2 - 2 * toward * nearest + nearest**2 < inner**2 * (1 - 1e-12)
        x, y = x + length * cx, y + length * cy
        r2 = x * x + y * y
        top = np.where(home, top, np.maximum(top, r2))
        done = home | (r2 >= outer**2)
        if done.any():
            peak2[who[done]], returned[who[done]] = top[done], home[done]
            keep = ~done
            who, x, y, top = who[keep], x[keep], y[keep], top[keep]
        length, angle = draw(who.size)
    return np.sqrt(peak2), returned


gap_um, a_um, R_um = gap * 1e6, a * 1e6, R * 1e6


def cosine_hop(n):
    u = rng.random(n)
    return gap_um * np.sqrt(u / (1 - u)), 2 * np.pi * rng.random(n)


def short_hop(n):
    return np.full(n, 0.5), 2 * np.pi * rng.random(n)


def launch(n, radius, sign):
    """Cosine-law entry through the cylinder r = radius; sign +1 is outward."""
    u, azimuth = rng.random(n), 2 * np.pi * rng.random(n)
    normal, side = np.sqrt(u), np.sqrt(1 - u) * np.cos(azimuth)
    vertical = np.abs(np.sqrt(1 - u) * np.sin(azimuth))
    length = gap_um * rng.random(n) * np.hypot(normal, side) / vertical
    return np.full(n, radius), np.zeros(n), length, np.arctan2(side, sign * normal)


# short hops must reproduce the logarithmic steady profile
walkers = 5000
_, back = roam(np.full(walkers, 20.0), np.zeros(walkers), *short_hop(walkers),
               10.0, 40.0, short_hop)
reach_walk, reach_log = 1 - back.mean(), np.log(20 / 10) / np.log(40 / 10)
assert abs(reach_walk - reach_log) < 0.035  # sampling noise and finite hop length

# reciprocity of passage between the circles r = a and r = 2a
trials = 40000
_, back = roam(*launch(trials, a_um, 1), a_um, 2 * a_um, cosine_hop)
w_out = 1 - back.mean()
_, back = roam(*launch(trials, 2 * a_um, -1), a_um, 2 * a_um, cosine_hop)
w_in = back.mean()
noise = np.sqrt((1 - w_out) / (w_out * trials) + (1 - w_in) / (w_in * trials))
assert abs(w_out / (2 * w_in) - 1) < 4 * noise

# collisionless passage probability for every front radius from one run
flights = 20000
peak, _ = roam(*launch(flights, a_um, 1), a_um, R_um, cosine_hop)
peak.sort()
radii = np.linspace(a_um, R_um, 901)
passage = 1 - np.searchsorted(peak, radii) / flights
cumulative = cumulative_trapezoid(radii / passage, radii, initial=0) * 1e-12
free_exposure = 8 * uptake * kT / (speed * a * gap) * cumulative
D_seen = passage * speed * a * np.log(radii / a_um) / 4
D_near, D_far = np.interp([20.0, R_um], radii, D_seen)
passage_error = np.sqrt((1 - passage[-1]) / (passage[-1] * flights))
assert D_far > 1.05 * D_near

# capped mean square hop and mean flight time from the cosine law
cap = (R - a) / gap
hop2 = np.log(1 + cap**2) - cap**2 / (1 + cap**2)
hop2_quad = quad(lambda q: np.tan(q)**2 * np.sin(2 * q), 0, np.arctan(cap),
                 epsabs=1e-10, limit=300)[0]
assert abs(hop2 / hop2_quad - 1) < 1e-6
slow = quad(lambda w: np.exp(-w * w / 2), 0, np.inf)[0]
flux = quad(lambda w: w * np.exp(-w * w / 2), 0, np.inf)[0]
assert abs(slow / flux - 2 / np.sqrt(8 / np.pi)) < 1e-8
D_cap = hop2 * gap * speed / 8

# ---------- further neglected effects and derived numbers ----------
free_path = kT / (np.sqrt(2) * np.pi * collision_diameter**2 * pressure)
oxide_mass = 0.102 / 2 / const.N_A
growth = uptake * oxide_mass / film_density
late_gap = gap - 2 * growth * cycles
planar = uptake * kT * (R - a)**2 / (gap * D)
double_reach = brentq(lambda r: exposure(r) - 2 * exposure(R), R, 3 * R)
stored = storage * quad(lambda q: q * np.log(q) * np.log(R / a / q), 1, R / a)[0]
stored /= np.log(R / a) * tau_sharp
torr = const.torr

print(f"gap H = {gap*1e9:.0f} nm; opening a = {a_um:.0f} um; target R = {R_um:.0f} um")
print(f"temperature = {T:.0f} K; pressure = {pressure/torr:.2f} Torr")
print(f"uptake per plate s = {uptake*1e-18:.1f} nm^-2")
print(f"molar mass = {molar_mass*1e3:.0f} g/mol; sticking = {sticking:.2f}")
print(f"mean speed v = {speed:.1f} m/s")
print(f"hydraulic-diameter D = {D*1e4:.3f} cm2/s")
print(f"rim density n0 = {n0*1e-6:.3e} cm^-3")
print(f"bracket at R = {bracket(R, a)*1e12:.0f} um2")
for r_um in (20.0, 50.0, 100.0):
    free = np.interp(r_um, radii, free_exposure)
    model = exposure(r_um * 1e-6)
    print(f"R = {r_um:.0f} um: model exposure = {model/torr:.5f} Torr s")
    print(f"  collisionless = {free/torr:.5f} Torr s; ratio = {free/model:.2f}")
print(f"model exposure at R = {exposure(R)/torr*1e6:.3e} langmuir")
print(f"model pulse time = {exposure(R)/pressure:.3f} s")
print(f"straight trench, same depth = {planar/torr:.5f} Torr s")
print(f"radial/trench exposure ratio = {exposure(R)/planar:.3f}")
print(f"reach after doubling exposure = {double_reach*1e6:.1f} um")
print("transient solution / front law - 1 at R/a = 2, 5, 10:")
print("  " + ", ".join(f"{100*v:.2f} %" for v in front_errors))
print(f"largest weighted-uptake identity error = {100*moment_error:.3f} %")
print(f"short-hop reach probability = {reach_walk:.3f}; log law = {reach_log:.3f}")
print(f"passage a to 2a = {w_out:.4f}; 2a to a = {w_in:.4f}")
print(f"collisionless passage W(R) = {passage[-1]:.4f}")
print(f"relative sampling error of W(R) = {100*passage_error:.1f} %")
print(f"D implied by flights, R = 20 um: {D_near*1e4:.3f} cm2/s")
print(f"D implied by flights, R = 100 um: {D_far*1e4:.3f} cm2/s")
print(f"D from hops capped at R-a: {D_cap*1e4:.3f} cm2/s")
print(f"scaled uptake rate K = {rate:.3f}")
print(f"exposure factor, 50 % coverage at R = {factor_half:.3f}")
print(f"exposure factor, 95 % coverage at R = {factor_full:.3f}")
print(f"exposure for 95 % coverage = {factor_full*exposure(R)/torr:.5f} Torr s")
print(f"storage ratio n0 H/(2s) = {storage:.2e}")
print(f"exposure share of stored gas = {100*stored:.4f} %")
print(f"collision diameter = {collision_diameter*1e9:.1f} nm")
print(f"gas mean free path = {free_path*1e6:.0f} um")
print(f"net inflow / most the whole opening can admit = {100*2*gap*passage[-1]/a:.2f} %")
print(f"film density = {film_density/1000:.1f} g/cm3")
print(f"growth per cycle = {growth*1e9:.3f} nm")
print(f"gap after {cycles} cycles = {late_gap*1e9:.0f} nm")
print(f"exposure factor in that gap, hydraulic-diameter D = {(gap/late_gap)**2:.2f}")
print("verified")
```

It prints:

```
gap H = 500 nm; opening a = 10 um; target R = 100 um
temperature = 573 K; pressure = 0.10 Torr
uptake per plate s = 4.0 nm^-2
molar mass = 72 g/mol; sticking = 0.01
mean speed v = 410.5 m/s
hydraulic-diameter D = 1.368 cm2/s
rim density n0 = 1.685e+15 cm^-3
bracket at R = 36152 um2
R = 20 um: model exposure = 0.00044 Torr s
  collisionless = 0.00048 Torr s; ratio = 1.10
R = 50 um: model exposure = 0.00980 Torr s
  collisionless = 0.00733 Torr s; ratio = 0.75
R = 100 um: model exposure = 0.06271 Torr s
  collisionless = 0.04103 Torr s; ratio = 0.65
model exposure at R = 6.271e+04 langmuir
model pulse time = 0.627 s
straight trench, same depth = 0.02810 Torr s
radial/trench exposure ratio = 2.232
reach after doubling exposure = 131.8 um
transient solution / front law - 1 at R/a = 2, 5, 10:
  0.52 %, 0.02 %, 0.00 %
largest weighted-uptake identity error = 0.001 %
short-hop reach probability = 0.524; log law = 0.500
passage a to 2a = 0.2088; 2a to a = 0.1018
collisionless passage W(R) = 0.0944
relative sampling error of W(R) = 2.2 %
D implied by flights, R = 20 um: 1.498 cm2/s
D implied by flights, R = 100 um: 2.229 cm2/s
D from hops capped at R-a: 2.408 cm2/s
scaled uptake rate K = 3.000
exposure factor, 50 % coverage at R = 1.035
exposure factor, 95 % coverage at R = 1.320
exposure for 95 % coverage = 0.08279 Torr s
storage ratio n0 H/(2s) = 1.05e-04
exposure share of stored gas = 0.0017 %
collision diameter = 0.6 nm
gas mean free path = 371 um
net inflow / most the whole opening can admit = 0.94 %
film density = 3.0 g/cm3
growth per cycle = 0.113 nm
gap after 500 cycles = 387 nm
exposure factor in that gap, hydraulic-diameter D = 1.67
verified
```
